# How often trimethylaluminium molecules strike a surface site

A surface site of area \(A=0.1\ \mathrm{nm^2}\), exposed to trimethylaluminium vapour at a partial pressure \(P=0.1\) torr and a gas temperature \(T=473\) K, is struck about \(1.9\times10^4\) times per second. The mean rate is

\[
\nu=\frac{PA}{\sqrt{2\pi mkT}},
\]

where \(m\) is the mass of one molecule and \(k\) is Boltzmann's constant. The vapour is treated as an ideal gas of monomers, Al(CH₃)₃, in thermal equilibrium next to a flat surface. A collision is counted whether or not the molecule reacts.

The site area needs a convention, because the molecule is wider than a square of 0.1 nm². A collision with the site means that the centre of an arriving molecule falls within the area assigned to that site. The rate \(\nu\) is thus the site's share of the total arrivals, and it is proportional to \(A\).

## Back-of-envelope estimate

Three quantities are needed: how many molecules there are per unit volume, how fast they move, and what fraction of them is heading for the surface.

The ideal gas law gives the number density \(n=P/(kT)\). With \(P=13.33\) Pa and \(kT=6.53\times10^{-21}\) J,

\[
n=\frac{13.33}{6.53\times10^{-21}}\ \mathrm{m^{-3}}
\approx2\times10^{21}\ \mathrm{m^{-3}}.
\]

The molar mass of 72.09 g/mol corresponds to \(m=1.197\times10^{-25}\) kg per molecule. Since the mean kinetic energy is \(\tfrac12m\langle v^2\rangle=\tfrac32kT\), a typical speed is

\[
v_{\rm rms}=\sqrt{\frac{3kT}{m}}
=\sqrt{\frac{3\times6.53\times10^{-21}}{1.197\times10^{-25}}}\ \mathrm{m/s}
\approx400\ \mathrm{m/s}.
\]

Now replace the real spread of directions by six equally likely ones, along the positive and negative directions of three axes, one of which is normal to the surface. One sixth of the molecules then move straight towards the surface. In one second, those within a distance \(v_{\rm rms}\times1\ \mathrm{s}\) would arrive, so with \(A=10^{-19}\ \mathrm{m^2}\)

\[
\nu\approx\frac{n\,v_{\rm rms}A}{6}
=\frac{(2\times10^{21})(400)(10^{-19})}{6}\ \mathrm{s^{-1}}
\approx1.3\times10^4\ \mathrm{s^{-1}}.
\]

This already gives the order of magnitude. The factor 1/6 comes from an artificial set of directions, however, and the typical speed was chosen for convenience. Both are replaced below by averages over the thermal velocity distribution.

## Flux from the Maxwell distribution

Let \(v_x\) be the velocity component towards the surface, positive for an approaching molecule. In equilibrium it has the distribution

\[
f(v_x)=\sqrt{\frac{m}{2\pi kT}}\;
\exp\!\left(-\frac{mv_x^2}{2kT}\right),
\qquad
\int_{-\infty}^{\infty}f(v_x)\,dv_x=1 .
\]

Consider molecules with one particular velocity. Those that land on \(A\) during a short time \(dt\) initially fill a slanted cylinder with base \(A\) and height \(v_x\,dt\). Motion parallel to the surface slants the cylinder but does not change its volume, \(Av_x\,dt\). The parallel components can therefore be summed over without changing the count.

The time \(dt\) may be made as short as desired, so collisions between gas molecules during it can be neglected. Such collisions may be frequent over longer times, but they leave the equilibrium distribution unchanged.

Multiplying the volume by the density of molecules in each velocity interval, adding the contributions with \(v_x>0\), and dividing by \(A\,dt\) gives the flux

\[
J=n\int_0^\infty v_xf(v_x)\,dv_x .
\]

To evaluate it, set \(a=m/(2kT)\). Because the derivative of \(e^{-av_x^2}\) is \(-2av_xe^{-av_x^2}\),

\[
\int_0^\infty v_xe^{-av_x^2}\,dv_x
=\left[-\frac{e^{-av_x^2}}{2a}\right]_0^\infty
=\frac1{2a}=\frac{kT}{m}.
\]

Including the normalization of \(f\),

\[
J=n\sqrt{\frac{m}{2\pi kT}}\,\frac{kT}{m}
=n\sqrt{\frac{kT}{2\pi m}} .
\]

Finally, insert \(n=P/(kT)\):

\[
J=\frac{P}{kT}\sqrt{\frac{kT}{2\pi m}}
=\frac{P}{\sqrt{2\pi mkT}} .
\]

Multiplication by \(A\) gives the stated rate \(\nu=JA\).

## Numbers for the site

The denominator of the flux is

\[
\sqrt{2\pi(1.1970\times10^{-25})(6.5305\times10^{-21})}
\ \mathrm{kg\,m\,s^{-1}}
=7.008\times10^{-23}\ \mathrm{kg\,m\,s^{-1}} .
\]

Since \(1\ \mathrm{Pa}=1\ \mathrm{kg\,m^{-1}\,s^{-2}}\), the flux has the required unit:

\[
J=\frac{13.33}{7.008\times10^{-23}}\ \mathrm{m^{-2}\,s^{-1}}
=1.90\times10^{23}\ \mathrm{m^{-2}\,s^{-1}} .
\]

Hence

\[
\nu=(1.90\times10^{23})(10^{-19})\ \mathrm{s^{-1}}
=1.9\times10^4\ \mathrm{s^{-1}} .
\]

The mean time between collisions with the site is \(1/\nu\), or about 53 microseconds.

## Comparison with the estimate

To compare the two results, write the flux in terms of the mean speed \(\bar v\). The distribution of speeds in three dimensions is \(4\pi(a/\pi)^{3/2}v^2e^{-av^2}\), so

\[
\bar v=4\pi\left(\frac a\pi\right)^{3/2}
\int_0^\infty v^3e^{-av^2}\,dv .
\]

The substitution \(w=av^2\) turns the integral into \((1/2a^2)\int_0^\infty we^{-w}\,dw=1/(2a^2)\). Therefore

\[
\bar v=\frac{2}{\sqrt{\pi a}}
=\sqrt{\frac{8kT}{\pi m}}
=373\ \mathrm{m/s},
\]

and

\[
\frac{J}{n\bar v}
=\sqrt{\frac{kT}{2\pi m}}\,\sqrt{\frac{\pi m}{8kT}}
=\sqrt{\frac1{16}}=\frac14 .
\]

The quarter has a simple geometrical origin. Half the molecules move towards the surface. For these, let \(\mu\) be the cosine of the angle between the velocity and the direction towards the surface. Isotropic directions make \(\mu\) uniformly distributed between 0 and 1, so its mean is \(\int_0^1\mu\,d\mu=1/2\). The product of the two halves is 1/4.

The six-direction picture has the factor 1/6 instead, which makes its flux too small by a factor of 1.5 for a given speed. Its use of 400 m/s in place of 373 m/s partly compensates. Together with the rounding of \(n\), these differences account for the change from \(1.3\times10^4\) to \(1.9\times10^4\) per second.

Leaving out the directional factor altogether would give \(n\bar vA=7.6\times10^4\ \mathrm{s^{-1}}\). On a logarithmic scale this is closer to \(10^5\) than to \(10^4\), so the factor matters even for an order-of-magnitude statement.

## What could change the rate

**Dimers.** Trimethylaluminium can form dimers of mass \(2m\). Suppose that they supply a fraction \(x\) of the pressure \(P\). Monomers and dimers each contribute a flux set by their own partial pressure and mass:

\[
\nu(x)=A\left[
\frac{(1-x)P}{\sqrt{2\pi mkT}}
+\frac{xP}{\sqrt{2\pi(2m)kT}}
\right]
=\nu\left[(1-x)+\frac{x}{\sqrt2}\right].
\]

For \(x=0.5\) the rate is \(1.6\times10^4\ \mathrm{s^{-1}}\), and for pure dimer it is \(1.3\times10^4\ \mathrm{s^{-1}}\). The order of magnitude therefore does not depend on knowing the dimer fraction. These numbers count molecular arrivals, and a dimer counts once although it carries two aluminium atoms.

**Gas temperature.** The temperature in the formula belongs to the arriving gas, which may be colder than the heated surface. At fixed pressure and composition \(\nu\propto T^{-1/2}\): cooling slows the molecules, but it raises their density by a larger factor. For monomers at 300 K and 0.1 torr the rate is \(2.4\times10^4\ \mathrm{s^{-1}}\). At fixed density the dependence is reversed, \(\nu\propto T^{1/2}\). Cooling also favours dimers, which lower the rate: for pure dimer at 300 K and 0.1 torr it is \(2.4\times10^4/\sqrt2\approx1.7\times10^4\ \mathrm{s^{-1}}\).

**Carrier gas.** The pressure must be the partial pressure of trimethylaluminium. If 0.1 torr were the total pressure and the precursor made up one tenth of the gas, the rate would fall tenfold, to about \(1.9\times10^3\ \mathrm{s^{-1}}\). The nearest power of ten would then be \(10^3\) instead of \(10^4\).

## From collisions to self-limiting coverage

A high collision rate does not imply a high rate of continuing growth. Consider equivalent, independent sites, each of which can react once and irreversibly. Let \(s\) be the probability that a collision with a free site leads to reaction, and let \(\theta\) be the fraction of sites that have reacted. Collisions with used sites add nothing. At constant pressure next to the surface,

\[
\frac{d\theta}{dt}=s\nu(1-\theta),\qquad \theta(0)=0 .
\]

The free fraction \(u=1-\theta\) obeys \(du/dt=-s\nu u\), with \(u(0)=1\). Its solution is \(u=e^{-s\nu t}\), and hence

\[
\theta(t)=1-e^{-s\nu t}.
\]

At early times, \(s\nu t\ll1\), this becomes \(\theta\approx s\nu t\): nearly all sites are free and coverage grows in proportion to the number of arrivals. At late times the growth rate vanishes because free sites run out, although the collision rate is unchanged.

Take \(s=0.001\) as a round model value, not as a measured property of trimethylaluminium. The time constant is

\[
\frac1{s\nu}
=\frac1{(0.001)(1.902\times10^4)}\ \mathrm{s}
=0.053\ \mathrm{s}.
\]

For 99 % coverage the free fraction must be \(e^{-s\nu t}=0.01\), so

\[
t_{99}=\frac{\ln100}{s\nu}\approx0.24\ \mathrm{s}.
\]

During this time each site receives on average \(\nu t_{99}=\ln(100)/s\approx4600\) collisions, yet it reacts at most once. At fixed temperature and gas composition, and with constant \(s\), the coverage depends on pressure and time only through the product \(Pt\), because \(\nu\propto P\). Doubling the pressure halves the time needed for a given coverage.

The opposite limit is \(s=1\), in which every collision with a free site reacts. The time constant would then be the mean collision time, 53 microseconds, provided that the gas next to the surface kept its pressure and thermal distribution. That condition is demanding. A column of gas standing on one site contains one molecule when its height \(h\) satisfies \(nAh=1\), or

\[
h=\frac1{nA}
=\frac1{(2.04\times10^{21})(10^{-19})}\ \mathrm{m}
\approx4.9\times10^{-3}\ \mathrm{m}.
\]

Filling every site once thus consumes as many molecules as are initially present in a layer of gas about 5 mm thick. If reaction removes them faster than flow and diffusion replace them, the pressure at the surface drops and supply limits how fast the coverage grows. With continued supply, the sites of this model are still all filled in the end. Narrow trenches and pores add a further transport limit, since molecules must first reach the sites inside.

The coverage law also leaves out blocking of neighbouring sites by the adsorbed molecule and any spread in reactivity among sites. Blocking is to be expected where sites of this size lie side by side, because the molecule is wider than one site, and some sites may then stay unreacted. Such effects can change the final coverage or the approach to it. They do not alter the collision rate \(\nu\), as long as the gas arriving at the surface has the assumed pressure and thermal distribution.

Numbers in the example were calculated in double precision.
